Spin-orbit coupling and effective orbital momentum in octahedral high-spin Fe²⁺

**Question: spin-orbit levels and g value of octahedral Fe²⁺ (⁵T₂g)**

I have to find how spin-orbit coupling splits the ⁵T₂g ground term of high-spin Fe²⁺ (3d⁶) in an octahedral site: how many levels, which is lowest, how far apart in units of λ, and the g value of the lowest level. For the free ion I would couple L = 2 and S = 2 to J = 0…4, but T₂g has only three orbital states. If I call them "L = 1" and keep the negative free-ion λ, I get a sevenfold level at the bottom with Landé g = 5/3, and I do not trust that, because I cannot justify treating yz, zx, xy as p orbitals. What is the correct derivation, and how good is the result for realistic numbers?

**Answer**

The three orbitals do carry an angular momentum of length 1, but the true L restricted to them is minus that momentum. This sign enters the spin-orbit term and the Zeeman term, and it changes both of your results.

**Model**

Atomic units are used (ħ = 1). For six electrons in one d shell,

H = H_C + V + ζ Σ_i l_i·s_i + μ_B B·(kL + g_e S),

with H_C the Coulomb repulsion, V the octahedral field, ζ > 0, L = Σ l_i and S = Σ s_i. The Zeeman term has a plus sign because the electron's moment is opposite to its angular momentum. The orbital reduction factor k is 1 for pure d orbitals. The site is static and exactly cubic, the ion is high spin, and all states are gerade, so I drop the subscript g. The terms are taken in order of decreasing size.

**1. The quintet states behave like one d electron**

M_S = 2 needs five electrons up and one down. The up electrons fill all five orbitals, so there are five determinants |a⟩, labelled by the orbital a of the down electron. No larger M_S exists, so they belong to S = 2, and S₋ gives 5 × 5 = 25 quintet states in all. For a spin-free one-electron operator O = Σ o_i, the filled up shell contributes its trace and the down electron the rest:

⟨a|O|b⟩ = δ_ab tr(o) + o_ab.

O commutes with S₋, so the same matrix holds for every M_S. Since tr(l) = 0, L acts as l on one d electron: the quintets form the single term ⁵D, on which the rotationally invariant H_C is a constant.

For six negative charges on the axes, the electron's energy in direction (x, y, z) on the unit sphere is Σ_n c_n Σ_ligands P_n(cos γ), with radial averages c_n > 0. A product of two d functions contains only ranks 0, 2, 4, and rank 0 is a constant. The rank-2 sum is 3(x² + y² + z²) − 3 = 0. With P₄(u) = (35u⁴ − 30u² + 3)/8, the rank-4 sum is

2[35(x⁴ + y⁴ + z⁴) − 30 + 9]/8 = (35/4) W, W = x⁴ + y⁴ + z⁴ − 3/5.

Sphere averages follow from splitting a three-dimensional Gaussian integral into radial and angular parts; for even powers

⟨x^a y^b z^c⟩ = (a−1)!!(b−1)!!(c−1)!!/(a+b+c+1)!!.

So ⟨x²y²⟩ = 1/15, ⟨x⁴⟩ = 3/15, ⟨x⁶y²⟩ = 15/945, ⟨x²y²z⁴⟩ = 3/945, and in the xy orbital

⟨W⟩_xy = 15(15 + 15 + 3)/945 − 3/5 = 11/21 − 3/5 = −8/105.

By Schur's lemma W is a constant on t₂ (yz, zx, xy) and a constant on e. Its trace vanishes, because the five densities sum to a constant and the sphere average of W is 3·(3/15) − 3/5 = 0. Hence ⟨W⟩_e = +12/105. With Δ = 10Dq the e–t₂ distance, t₂ lies at −0.4Δ and e at +0.6Δ. By the trace formula the d⁶ quintets copy this: ⁵T₂ (15 states) lies Δ below ⁵E (10 states). Let P project on ⁵T₂ and Q on ⁵E.

**2. The sign and size of λ**

The operator Σ_i l_ia s_ib is a vector in a under orbital rotations and a vector in b under spin rotations. Inside one LS term the Wigner-Eckart theorem makes it proportional to L_a S_b, so within ⁵D

ζ Σ_i l_i·s_i = λ L·S.

One diagonal element fixes λ. Put the down electron in the complex orbital m_l. The spin-flip parts of l·s have no diagonal element in a determinant, which leaves

ζ Σ l_z s_z = ζ[(+½)(2 + 1 + 0 − 1 − 2) + (−½) m_l] = −ζ m_l/2.

The right side gives λ M_L M_S = 2λ m_l. Therefore

λ = −ζ/4 < 0.

**3. L inside t₂**

Call the normalized orbitals |X⟩ = yz, |Y⟩ = zx, |Z⟩ = xy, with a common factor. With L_z = −i(x∂_y − y∂_x),

L_z yz = −i zx, L_z zx = +i yz, L_z xy = −i(x² − y²) = −2i ε_z,

where ε_z = (x² − y²)/2 is an e orbital. It has the same norm as xy, since ⟨ε_z²⟩ = (3 + 3 − 2)/(4·15) = 1/15. For p functions,

L_z x = +i y, L_z y = −i x, L_z z = 0.

Define ℓ to act on X, Y, Z as L acts on x, y, z: ℓ_z|X⟩ = i|Y⟩, ℓ_z|Y⟩ = −i|X⟩, ℓ_z|Z⟩ = 0. Then ℓ obeys the angular-momentum commutators, ℓ² = 2, and (ℓ_k)_ij = −iε_kij. The d lines give PL_z|X⟩ = −i|Y⟩, PL_z|Y⟩ = +i|X⟩, PL_z|Z⟩ = 0, each the negative of the ℓ_z line. The cyclic change x → y → z → x sends X → Y → Z → X and produces the other two components, so

P L P = −ℓ.

The sign cannot be relabelled away: [PL_xP, PL_yP] = [ℓ_x, ℓ_y] = iℓ_z = −i PL_zP, so PLP itself has the wrong commutator and cannot be added to S with the usual rules. The part of L that leaves t₂ is needed later:

Q L_i P = −2i |ε_i⟩⟨i|, with ε_x = (y² − z²)/2, ε_y = (z² − x²)/2.

**4. First-order levels**

If |λ| ≪ Δ and ζ is small against the distance to terms of other spin, degenerate perturbation theory diagonalizes the spin-orbit term within the 15 states. S commutes with P, so

P λL·S P = −λ ℓ·S = +|λ| ℓ·S.

Define J = ℓ + S. Coupling 1 and 2 gives J = 1, 2, 3, with 3 + 5 + 7 = 15 states. From J² = ℓ² + S² + 2ℓ·S,

ξ ≡ ℓ·S = [J(J+1) − 2 − 6]/2 = −3, −1, +2 for J = 1, 2, 3.

The levels are E₁ = −3|λ|, E₂ = −|λ|, E₃ = +2|λ|. The triplet is lowest, and

E₂ − E₁ = 2|λ|, E₃ − E₂ = 3|λ|.

The weighted sum 3(−3) + 5(−1) + 7(2) is zero, as it must be for a traceless operator. Two minus signs, one from the more than half-filled shell and one from the projection, give a normal multiplet; you kept only the first. Your ordering does occur for high-spin d⁴ in a tetrahedral field. There four up electrons leave orbital m_l empty, so M_L = −m_l, the diagonal element is ζ(½)M_L, and λ = +ζ/4; the ⁵T₂ levels are −λξ, that is −2λ, +λ, +3λ for J = 3, 2, 1.

J is an effective momentum. It is not L + S, and its conservation is a property of the first-order operator, since for an even number of electrons (integer S) the cube demands no degeneracy above three, so the fivefold and sevenfold levels are not protected by symmetry.

**5. The g value**

For μ_B B ≪ 2|λ| the Zeeman operator is projected first on ⁵T₂, where it is μ_B B·(−kℓ + g_e S), and then on one J level. There the Wigner-Eckart theorem gives ℓ = a_J J, and the scalar product with J fixes a_J:

ℓ·J = ℓ² + ξ = 2 + [J(J+1) − 8]/2 = [J(J+1) − 4]/2,

a_J = [J(J+1) − 4]/[2J(J+1)] = −1/2, 1/6, 1/3 for J = 1, 2, 3.

Since S = J − ℓ = (1 − a_J)J, the Zeeman term is g_J μ_B B·J, isotropic, with

g_J = −k a_J + g_e(1 − a_J).

For the ground triplet

g₁ = k/2 + 3g_e/2 = 1/2 + 3 = 7/2 for k = 1, g_e = 2.

The same values give g₂ = −1/6 + 5/3 = 3/2 and g₃ = −1/3 + 4/3 = 1.

The explicit state shows where 7/2 comes from. In the basis |m, M_S⟩, with m the eigenvalue of ℓ_z, write |J=1, M=1⟩ = a|−1,2⟩ + b|0,1⟩ + c|1,0⟩ and require J₊ = ℓ₊ + S₊ to annihilate it. The ladder factors are √2 for both steps of ℓ₊, 2 for M_S = 1 → 2 and √6 for 0 → 1. The coefficients of |0,2⟩ and |1,1⟩ must vanish:

√2 a + 2b = 0, √2 b + √6 c = 0.

So b = −a/√2, c = a/√6, and a²(1 + 1/2 + 1/6) = 1 gives weights 0.6, 0.3, 0.1. Then ⟨ℓ_z⟩ = −0.6 + 0.1 = −1/2 and ⟨S_z⟩ = 1.2 + 0.3 = 3/2. The real orbital momentum ⟨L_z⟩ = +1/2 is parallel to the spin, as negative λ prefers, and ⟨L_z + 2S_z⟩ = 1/2 + 3. A g far above 2 results because a spin 2 and a parallel orbital moment are described by an effective J of only 1.

**6. First corrections: mixing with ⁵E**

Second-order degenerate perturbation theory with denominator Δ gives H₂ = −(λ²/Δ) Σ_ij P L_i Q L_j P S_i S_j. From step 3 and its adjoint, PL_iQL_jP = (2i)(−2i)⟨ε_i|ε_j⟩|i⟩⟨j|. The three ε are normalized, equivalent and sum to zero, so 1 + 2⟨ε_i|ε_j⟩ = 0 for i ≠ j, and 4⟨ε_i|ε_j⟩ = 6δ_ij − 2. Thus

H₂ = −(λ²/Δ)(6C − 2A), C = Σ_i |i⟩⟨i| S_i², A = Σ_ij |i⟩⟨j| S_i S_j.

For A, the matrices of ℓ give (ℓ_aℓ_b)_ij = −Σ_n ε_ain ε_bnj = δ_ab δ_ij − δ_aj δ_bi, that is |i⟩⟨j| = δ_ij − ℓ_jℓ_i. Reorder with ℓ_jℓ_i = ℓ_iℓ_j − iΣ_k ε_ijk ℓ_k and use Σ_ij ε_ijk S_iS_j = iS_k:

Σ ℓ_jℓ_i S_iS_j = ξ² − i·i ξ = ξ² + ξ, A = 6 − ξ² − ξ.

For ξ = −3, −1, 2 this is A = 0, 6, 0.

C has only cubic symmetry. Under the cubic rotations generated by J, the levels decompose as spherical harmonics do: J = 1 is a triplet; J = 2 is a doublet {M = 0, one ±2 combination} and a triplet; J = 3 is a singlet (the ±2 combination like xyz), the triplet of states with zero projection along x, y or z, and another triplet. Each representation occurs once per J, so C is a constant on each set. The threefold rotation permutes the three terms of C and leaves a set invariant, so for a set of n states

C = (3/n) tr D, D = |Z⟩⟨Z| S_z².

|Z⟩ is the state m = 0, and D commutes with J_z, so within one J it is diagonal with value M² w(J,M), where w is the weight of m = 0. Only |M| = 1, 2 contribute. Lowering from |1,2⟩ gives

|3,2⟩ ∝ √2|0,2⟩ + 2|1,1⟩, w(3,2) = 2/6 = 1/3,

|3,1⟩ ∝ 2|−1,2⟩ + 4√2|0,1⟩ + 2√6|1,0⟩, w(3,1) = 32/60 = 8/15.

Step 5 gives w(1,1) = 3/10. At fixed M the weights over J sum to 1, so w(2,2) = 2/3 and w(2,1) = 1 − 8/15 − 3/10 = 1/6. The values for −M are the same.

J = 1: tr D = 2(3/10), so C = 3/5.

J = 2: D is 8/3 for |M| = 2 and 1/6 for |M| = 1. The doublet has tr D = 8/3 and C = 4; the triplet has tr D = 8/3 + 2/6 = 3 and C = 3.

J = 3: D is 4/3 for |M| = 2 and 8/15 for |M| = 1. The singlet has C = 3(4/3) = 4. The state with J_xψ = 0 is found among odd M, where four amplitudes obey three equations. The |2⟩ component of (J₊ + J₋)ψ gives √6 c₃ + √10 c₁ = 0, likewise for negative M, and the |0⟩ component gives c₋₁ = −c₁. So c₃² = (5/3)c₁² and the weight of |M| = 1 is 1/(1 + 5/3) = 3/8. The y state has the same weights and the z state gives zero, so tr D = 2(3/8)(8/15) = 2/5 and C = 2/5. The last triplet takes the rest of the trace, 8/3 + 16/15 − 4/3 − 2/5 = 2, so C = 2.

The true octahedral labels differ from the J-based ones. The fourfold rotation x → y, y → −x sends X → −Y, Y → X, Z → −Z, the negative of its action on p functions. Each J-based label is therefore multiplied by A₂, which exchanges T₁ with T₂ and A₁ with A₂. The shifts −(6C − 2A), in units of λ²/Δ, are:

J = 1, T₂: −18/5
J = 2, E: −(24 − 12) = −12
J = 2, T₁: −(18 − 12) = −6
J = 3, A₁: −24
J = 3, T₁: −12
J = 3, T₂ (zero-projection triplet): −12/5

The degeneracy-weighted means are −3.6, −8.4 and −9.6, so from ⁵E alone the centroid gaps become 2|λ| − 4.8λ²/Δ and 3|λ| − 1.2λ²/Δ. C also connects equal representations in different J; divided by a gap of order |λ|, this changes energies at order λ³/Δ².

For g, insert V′ = λL·S + μ_B B(kL_z + g_e S_z) into −PV′QV′P/Δ and keep terms linear in B. S_z has no element between P and Q, so

H_cross = −(λkμ_B B/Δ) Σ_j (6δ_zj − 2)(|Z⟩⟨j| + |j⟩⟨Z|) S_j
= −(λkμ_B B/Δ)[12|Z⟩⟨Z|S_z − 2(|Z⟩K + K†⟨Z|)],

with K = Σ_j ⟨j|S_j. Since K†K = A vanishes on J = 1, K annihilates the triplet and the last bracket has no elements there. In M = 1, ⟨|Z⟩⟨Z|S_z⟩ = 0.3, so

δg₁ = −12(0.3)λk/Δ = +18k|λ|/(5Δ).

H₂ also changes the ground state within ⁵T₂ by an amplitude of order λ/Δ, but only T₂ can be admixed, and that lies in J = 3, which the vector operator −kℓ + g_e S does not connect to J = 1. So δg₁ is complete at order λ/Δ.

Spin-orbit coupling also reaches the triplet terms at a distance E. They shift the levels at order ζ²/E, formally the same order as λ²/Δ. They do not change g at order ζ/E: the moment conserves S, so there is no cross term, and their effective operator is cubic, so it again admixes only the T₂ of J = 3.

**7. Numbers**

I computed free Fe²⁺ by spherically averaged restricted Hartree-Fock, each 3d orbital occupied by 6/5 electrons, in the def2-TZVP basis, and integrated its 3d radial function on a logarithmic grid. For a central potential energy U the Pauli spin-orbit term is (α²/2)(1/r)(dU/dr) l·s, and Gauss's law gives dU/dr = (Z − N(r))/r², with N(r) the charge of the other 23 electrons inside r. This omits exchange and spin-other-orbit contributions; the full two-electron spin-orbit operator, evaluated in ⁵D with the same orbital, lowers the effective ζ = 4|λ| by about 7%. The fractional occupation errs the other way: it lets each d electron partly repel itself, so the orbital is too diffuse, and an orbital optimized for ⁵D raises the central-field ζ by about 8%. The two errors nearly cancel. The measured free-ion λ is close to −100 cm⁻¹, so the absolute energies below are still about 10% too large, which is more than the corrections to the centroid gaps found below; the ratios to |λ| and the g value are much less sensitive. Then

ζ = (α²/2)⟨(Z − N)/r³⟩.

The integrals are ⟨r⁻³⟩ = 31.73 Å⁻³ and ⟨(Z − N)/r³⟩ = 521.9 Å⁻³, a ratio of 16.45, the screened charge seen where r⁻³ weights the orbital. Multiplying 521.9 Å⁻³ by ½α², the cube of the Bohr radius and the hartree energy gives ζ = 0.0560 eV. These values are not converged to the digits shown: a larger d basis gives ⟨r⁻³⟩ = 32.0 Å⁻³ and ζ = 0.0567 eV (about 1% higher), and the orbital optimized for ⁵D gives, in def2-TZVP, 34.1 Å⁻³ and 0.0604 eV. Extra digits below serve only to compare approximations within this model. The first-order results are

λ = −0.05603/4 = −0.01401 eV (−113 cm⁻¹),
E₂ − E₁ = 2 × 0.01401 = 0.0280 eV (226 cm⁻¹),
E₃ − E₂ = 3 × 0.01401 = 0.0420 eV (339 cm⁻¹).

The first gap equals k_B T at 325 K, so the triplet alone describes the ion only well below room temperature. At 1 T the Zeeman step is 3.5 × 5.788×10⁻⁵ eV = 2.03×10⁻⁴ eV, under 1% of the first gap, so the projection in step 5 applies.

For the field I take the round model value Δ = 1.0 eV and k = 1, so |λ|/Δ = 0.01401 and λ²/Δ = 0.000196 eV. To go beyond perturbation theory I diagonalized H numerically in all 210 determinants of d⁶, and separately in the 25 quintet states. H_C came from the expansion 1/r₁₂ = Σ_n (r_<ⁿ/r_>ⁿ⁺¹) P_n(cos γ₁₂), with angular integrals by quadrature on the sphere and the unscaled Slater integrals F² = 10.46 eV and F⁴ = 6.48 eV of the same radial function. Without spin-orbit coupling the lowest non-quintet state is a spin triplet 1.91 eV above ⁵T₂, so the ion is high spin in this model. This distance depends on the Slater integrals: the ⁵D-optimized orbital gives F² = 11.14 eV and F⁴ = 6.93 eV and a distance of about 2.1 eV, while scaling the values used here by 0.8 brings the triplet down to 1.35 eV and moves the spin crossover from Δ ≈ 2.2 eV to about 1.8 eV. That scaling changes g at Δ = 1.0 eV by less than 0.001 and the centroid gaps by about 1%.

The second-order height above the ground level is the first-order height plus the difference of shifts. For J = 2, E:

0.02802 + (−12 + 3.6)(0.000196) = 0.02802 − 0.00165 = 0.02637 eV,

and for J = 3, A₁:

0.07004 + (−24 + 3.6)(0.000196) = 0.07004 − 0.00400 = 0.06604 eV.

Heights in eV, in the order first order, second order, 25 states, 210 states:

J = 2, E: 0.02802, 0.02637, 0.02638, 0.02571
J = 2, T₁: 0.02802, 0.02755, 0.02747, 0.02761
J = 3, A₁: 0.07004, 0.06604, 0.06590, 0.06306
J = 3, T₁: 0.07004, 0.06839, 0.06838, 0.06722
J = 3, T₂: 0.07004, 0.07028, 0.07024, 0.07016

The second-order formula differs from the exact 25-state levels by at most 0.00014 eV, which is the contribution of third and higher orders. The last two columns differ only by the non-quintet states, and their effect is not negligible beside that of ⁵E: A₁ moves by a further 0.06306 − 0.06590 = −0.0028 eV, against about −0.004 eV from ⁵E. The order of magnitude is set by ζ²/E = 0.056²/1.91 ≈ 0.0016 eV; the actual lowerings of the six levels lie between 0.0030 and 0.0060 eV, with 0.00315 eV for the ground level and 0.00302 eV for J = 2, T₁. The J = 2, T₁ entry rises slightly; heights are measured from a ground level that is itself pushed down, so either sign is possible. The 210-state centroid gaps are 0.02685 eV = 1.917|λ| and 0.04103 eV = 2.929|λ|, which are 4% and 2% below the first-order values 2|λ| and 3|λ|; ⁵E alone would give 2 − 4.8(0.01401) = 1.933 and 3 − 1.2(0.01401) = 2.983. With ζ scaled by 0.001 and 0.002, the largest departure of any 210-state height from first order is 5.07×10⁻⁴|λ| and 1.01×10⁻³|λ|. The relative departure is proportional to ζ, as for a second-order effect.

For g, with g_e = 2.002319,

g₁ = 0.5 + 1.5 × 2.002319 = 3.5035,
δg₁ = 3.6 × 0.01401 = 0.0504, sum 3.5539.

Diagonalizing L_z + g_e S_z in the three lowest 210-state eigenvectors gives 3.5506. The value 7/2 is 1.4% below this number. The remainder of −0.0033 must be of second or higher order in ζ by step 6; I have not divided it between ⁵E and the triplet terms.

**8. Where the result fails**

A low-symmetry field splits the triplet at first order, because its orbital operator has unequal diagonal elements within J = 1; with an even number of electrons there is no Kramers degeneracy, so a field of low enough symmetry can separate all three states. Take δ·ℓ_z² with δ ≪ |λ|. In M = ±1, ⟨ℓ_z²⟩ = 1 − 0.3 = 0.7. The m = 0 weights summed over the triplet equal 1, because each of X, Y, Z takes an equal share of three states, so M = 0 has weight 1 − 0.6 = 0.4 and ⟨ℓ_z²⟩ = 0.6. For the first-order states of step 5 the splitting is δ/10; being a small difference of two weights, it is sensitive to the admixtures of order λ/Δ from step 6, which are left out here. For δ comparable to |λ| the J labels lose their meaning.

Covalency and Jahn-Teller coupling reduce orbital matrix elements within t₂. In g this appears as k < 1: k = 0.8 with g_e = 2 gives 0.4 + 3 = 3.4, and k → 0 gives 3. A reduction of ℓ in the spin-orbit term shrinks both gaps but leaves their ratio 2:3 and the first-order eigenstates unchanged, as long as the operator keeps the form ℓ·S. The measured g of Fe²⁺ in MgO is roughly 3.4, below 7/2, whereas the ⁵E correction raises g; that orbital reduction accounts for the difference is plausible but is not derived here.

As Δ grows, the ⁵E corrections fall as 1/Δ, but terms with more t₂ electrons come down, and beyond the spin crossover the ground term is the singlet ¹A₁ of t₂⁶. As Δ → 0 the expansion in λ/Δ fails and the free-ion multiplet returns, with J = 4 lowest because λ < 0.
